\section*{Moment direction from powder lines of a G-type antiferromagnet}

\subsection*{Problem}

Two model powders of the KNiF$_3$ kind have magnetic ions on a primitive lattice. Nearest neighbours carry antiparallel moments of equal size $\mu$ (G-type, collinear). Sample C is cubic with assumed edge $a=4.00$ \AA. Sample T is tetragonal with the same $a$ and assumed $c=4.12$ \AA. In both, the magnetic form factor is modelled as $f=\exp(-bQ^2)$ with assumed $b=0.04$ \AA$^2$.

\textbf{Conventions.} Indices $hkl$ refer to the magnetic cell $2a\times2a\times2c$ (with $c=a$ for sample C). Reciprocal lengths carry no $2\pi$: $a^*=1/(2a)$, $c^*=1/(2c)$, and $Q=2\pi/d$. Braces denote a class of symmetry-equivalent reflections.

\textbf{Premises.} Unpolarised neutrons; kinematic scattering; randomly oriented grains; readings corrected for background, absorption and thermal motion. The neutron moment is $\gamma=1.913$ nuclear magnetons in magnitude.

\textbf{Made-up readings.}
\begin{itemize}
\item Sample C, line $\{111\}$: $Y=\langle|F_\perp|^2\rangle=$ 1.07 × 10⁻²⁷ m$^2$ per magnetic cell, on an absolute scale.
\item Sample T, wavelength $\lambda=1.50$ \AA: integrated intensities $I_{113}=2400$ counts and $I_{311}=10000$ counts. The detector accepts a fixed length of each diffraction ring.
\end{itemize}

\textbf{Find}
\begin{enumerate}
\item[(a)] the mean magnetic geometry factor of a powder line for cubic and for tetragonal configurational symmetry;
\item[(b)] the moment $\mu$ in sample C;
\item[(c)] the angle $\phi$ between the moments and the $c$ axis in sample T;
\item[(d)] what becomes of the information on $\phi$ when $c\to a$ and the two lines of sample T merge.
\end{enumerate}

\subsection*{Solution}

\textbf{(a) Geometry factor.} Let $\mathbf m$ be the unit vector along the moment axis and $\boldsymbol\kappa$ the unit scattering vector. Neutrons scatter from the moment component normal to $\boldsymbol\kappa$, so
\begin{equation}
|F_\perp|^2=p_0^2\left(\frac{\mu}{\mu_B}\right)^2f^2|S|^2q^2,\qquad
q^2=1-(\boldsymbol\kappa\cdot\mathbf m)^2,\qquad p_0=\frac{\gamma r_e}{2},
\end{equation}
where $r_e$ is the classical electron radius. The sign pattern of the eight ions in the magnetic cell gives
\begin{equation}
S=\sum_{n_1,n_2,n_3=0}^{1}(-1)^{n_1+n_2+n_3}e^{i\pi(hn_1+kn_2+ln_3)}
=(1-e^{i\pi h})(1-e^{i\pi k})(1-e^{i\pi l}).
\end{equation}
Hence $S=8$ if $h,k,l$ are all odd, and $S=0$ otherwise.

Configurational symmetry is the symmetry of the sites with their signs, the direction of $\mathbf m$ being disregarded. An overall sign reversal leaves $|S|^2$ unchanged. Equivalent reflections therefore share $d$, $f$ and $|S|^2$; they differ in $q^2$ alone. Their powder line measures the plain mean
\begin{equation}
\langle q^2\rangle=1-\sum_{ij}m_iT_{ij}m_j,\qquad
T_{ij}=\langle\kappa_i\kappa_j\rangle,\qquad \sum_iT_{ii}=1 .
\end{equation}
The tensor $T$ is invariant under the configurational point group.

\emph{Cubic.} Twofold rotations about the cube axes remove the off-diagonal elements. The threefold axis makes the diagonal ones equal. With unit trace, $T_{ij}=\delta_{ij}/3$ and
\begin{equation}
\langle q^2\rangle=\frac23
\end{equation}
for every direction of $\mathbf m$.

\emph{Tetragonal.} The fourfold axis gives $T_{xx}=T_{yy}$ and removes the off-diagonal elements. Define
\begin{equation}
w=T_{zz}=d^2l^2c^{*2},\qquad
T_{xx}=T_{yy}=\frac{1-w}{2}=\frac{d^2(h^2+k^2)a^{*2}}{2}.
\end{equation}
For $\mathbf m=(\sin\phi\cos\psi,\ \sin\phi\sin\psi,\ \cos\phi)$ the azimuth $\psi$ cancels:
\begin{equation}
\langle q^2\rangle=1-d^2\left[\frac{(h^2+k^2)a^{*2}\sin^2\phi}{2}+l^2c^{*2}\cos^2\phi\right]
=\frac{1+w}{2}+\frac{1-3w}{2}\cos^2\phi .
\end{equation}
This is Shirane's theorem. Under the stated premises the line intensities can fix $\phi$, but not $\psi$.

\textbf{(b) Moment in sample C.} With $|S|=8$ and $\langle q^2\rangle=2/3$,
\begin{equation}
\frac{\mu}{\mu_B}=\frac{\sqrt{3Y/2}}{8p_0f}.
\end{equation}
For $\{111\}$, $Q=2\pi\sqrt3/(2a)=1.36$ \AA$^{-1}$, so $f=0.929$. The scattering length per Bohr magneton is $p_0=$ 2.70 × 10⁻¹⁵ m. The numerator is 4.01 × 10⁻¹⁴ m and the denominator 2.00 × 10⁻¹⁴ m. Therefore
\begin{equation}
\mu=2.00\ \mu_B .
\end{equation}
No knowledge of the moment direction was needed.

\textbf{(c) Moment angle in sample T.} The spacing follows from $1/d^2=(h^2+k^2)a^{*2}+l^2c^{*2}$ and the Bragg angle from $\sin\theta=\lambda/(2d)$. For a fixed accepted length of ring,
\begin{equation}
I=K\,M\,L\,f^2\langle q^2\rangle,\qquad L=\frac{1}{\sin\theta\,\sin2\theta},
\end{equation}
where $M$ is the multiplicity. The constant $K$ contains $\mu^2$ and $|S|^2$ and is common to both lines.

\begin{center}
\begin{tabular}{lcc}
 & $\{113\}$ & $\{311\}$ \\ \hline
$M$ & 8 & 16 \\
$d$ (\AA) & 2.471 & 2.418 \\
$2\theta$ (degrees) & 35.34 & 36.13 \\
$L$ & 5.695 & 5.468 \\
$f^2$ & 0.5961 & 0.5828 \\
$w$ & 0.8092 & 0.08614
\end{tabular}
\end{center}

Dividing out the known factors leaves the ratio of geometry factors:
\begin{equation}
r=\frac{\langle q^2\rangle_{113}}{\langle q^2\rangle_{311}}
=\frac{I_{113}}{I_{311}}\,\frac{16\,L_{311}f_{311}^2}{8\,L_{113}f_{113}^2}=0.4506.
\end{equation}
Write $w_1$ for $\{113\}$ and $w_2$ for $\{311\}$. Insertion of the tetragonal formula gives a linear equation for $\cos^2\phi$, with solution
\begin{equation}
\cos^2\phi=\frac{(1+w_1)-r(1+w_2)}{r(1-3w_2)-(1-3w_1)}=0.7492.
\end{equation}
The denominator is positive because $w_1>1/3>w_2$. The axis angle, taken between $0^\circ$ and $90^\circ$, is
\begin{equation}
\phi=30.1^\circ .
\end{equation}
The geometry factors are then $\langle q^2\rangle_{113}=0.370$ and $\langle q^2\rangle_{311}=0.821$. Moments closer to $c$ lie closer to the $\{113\}$ scattering vectors on average, which weakens that line.

\textbf{(d) Merging lines.} For $c\to a$ the two classes have equal $d$, with $w_1=9/11$ and $w_2=1/11$. They now share $L$ and $f$, so the merged line averages $w$ with the multiplicities as weights:
\begin{equation}
\bar w=\frac{8\cdot\frac{9}{11}+16\cdot\frac{1}{11}}{24}=\frac13 .
\end{equation}
Since $\langle q^2\rangle$ is linear in $w$, its mean is
\begin{equation}
\frac{1+\bar w}{2}+\frac{1-3\bar w}{2}\cos^2\phi=\frac23 .
\end{equation}
The coefficient of $\cos^2\phi$ vanishes. The separate intensities fix $\phi$; their sum in the cubic limit does not depend on it.

\textbf{Results.} Sample C: $\mu=2.00\ \mu_B$, direction undetermined. Sample T: $\phi=30.1^\circ$, azimuth undetermined. Both values belong to the models with the assumed cell edges and form factor.